# Vertex pits and edge grooves on a regular hexagonal grain: test program

```python
# Result under test: in a film of equal regular hexagonal grains at capillary
# equilibrium with small groove slope m, the depth below the grain centre is
# m*r^2/(2a), so vertex pits are 4/3 as deep as edge-midpoint grooves.
# a: inradius of the hexagon; r: distance from the grain centre;
# m = gamma_gb/(2 gamma_s): boundary energy over twice the surface energy.
# Independent road: minimise surface + boundary energy at fixed volume on a
# periodic triangular mesh; the groove slopes are an outcome, not an input.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.constants import k as k_B


class Honeycomb:
    """One-grain periodic cell; mesh spacing 1, hexagon side n (even)."""

    def __init__(self, n):
        self.n, self.size = n, 3 * n * n
        self.a = n * np.sqrt(3) / 2
        i, j = np.divmod(np.arange(self.size), 3 * n)
        rows = np.arange(self.size)
        one = np.ones(self.size)

        def difference(end, start):
            return sp.csr_matrix(
                (np.r_[one, -one], (np.r_[rows, rows], np.r_[end, start])),
                shape=(self.size, self.size))

        p00, p10 = self.node(i, j), self.node(i + 1, j)
        p01, p11 = self.node(i, j + 1), self.node(i + 1, j + 1)
        # derivatives along the two lattice directions, both triangle types
        d1 = sp.vstack([difference(p10, p00), difference(p11, p01)])
        d2 = sp.vstack([difference(p01, p00), difference(p11, p10)])
        self.gx = d1.tocsr()
        self.gy = ((d2 - 0.5 * d1) * (2 / np.sqrt(3))).tocsr()
        self.vertex = self.node(n, 0)
        self.other_vertex = self.node(0, n)
        h = n // 2
        self.mid = [self.node(h, h), self.node(-h, n), self.node(-n, h)]

    def node(self, i, j):
        q = i // self.n
        return (i - q * self.n) * 3 * self.n + (j - q * self.n) % (3 * self.n)

    def stiffness(self, w):
        W = sp.diags(w)
        return (np.sqrt(3) / 4) * (self.gx.T @ W @ self.gx
                                   + self.gy.T @ W @ self.gy)

    def depth(self, gb, weight=None, sweeps=1):
        """Depth below centre / a; gb: three boundary energies / gamma_s.
        weight(p): surface flux divided by slope p (1 if not given)."""
        n = self.n
        load = np.zeros(self.size)
        edges = [((n, 0), (-1, 1)), ((0, n), (-1, 0)), ((-n, n), (0, -1))]
        for energy, (start, step) in zip(gb, edges):
            for s in range(n):
                for t in (s, s + 1):
                    load[self.node(start[0] + t * step[0],
                                   start[1] + t * step[1])] += energy / 2
        force = load.mean() - load       # uniform pressure balances the pull
        w = np.ones(2 * self.size)
        h = np.zeros(self.size)
        for _ in range(sweeps):
            K = self.stiffness(w).tocsc()
            new = np.zeros(self.size)
            new[1:] = spsolve(K[1:, 1:], force[1:])   # centre height = 0
            change = np.max(np.abs(new - h)) / self.a
            h = new
            if weight is not None:
                w = weight(np.hypot(self.gx @ h, self.gy @ h))
        if weight is not None:
            assert change < 1e-4, change
        return -h / self.a


mesh = Honeycomb(24)

# Small slopes, m = 1: whole profile, ratio, and mean level
d = mesh.depth((2, 2, 2))
worst = 0.0
for i in range(-24, 25):
    for j in range(-24, 25):
        if abs(i + j) <= 24:
            r2 = (i * i + i * j + j * j) / mesh.a**2
            worst = max(worst, abs(d[mesh.node(i, j)] - r2 / 2))
assert worst < 1e-9
ratio_mesh = d[mesh.vertex] / d[mesh.mid[0]]
assert abs(ratio_mesh - 4 / 3) < 1e-9
assert abs(d[mesh.vertex] - d[mesh.other_vertex]) < 1e-9
mean_mesh = d.mean()
# nodal averaging has an error of order (spacing/a)^2
assert abs(mean_mesh - 5 / 18) < 1e-3
below_mean_ratio = (d[mesh.vertex] - mean_mesh) / (d[mesh.mid[0]] - mean_mesh)
assert abs(below_mean_ratio - 7 / 4) < 0.01


# Finite slopes: spherical surface of radius a/m
def sphere_depth(x, m):
    return (1 - np.sqrt(1 - (m * x)**2)) / m


x_vertex = 2 / np.sqrt(3)
steep = 0.5
ds = mesh.depth((2 * steep,) * 3, lambda p: 1 / np.sqrt(1 + p * p), 40)
steep_mesh = ds[mesh.vertex] / ds[mesh.mid[0]]
steep_formula = sphere_depth(x_vertex, steep) / sphere_depth(1, steep)
assert abs(steep_mesh - steep_formula) < 3e-3   # mesh error
assert abs(ds[mesh.vertex] - sphere_depth(x_vertex, steep)) < 3e-3

# Central facet: surface energy assumed to be a cusp plus a quadratic slope
# term; another slope law gives another ratio. Cusp slightly rounded on the mesh
rho = 0.3
rounding = 0.01
df = mesh.depth((2, 2, 2),
                lambda p: 1 + rho / np.sqrt(p * p + rounding**2), 180)
facet_mesh = df[mesh.vertex] / df[mesh.mid[0]]
facet_formula = ((x_vertex - rho) / (1 - rho))**2
assert abs(facet_mesh - facet_formula) < 0.02   # rounding of the cusp

# One family of parallel boundaries with extra energy
extra = 0.20


def uneven(grid):
    u = grid.depth((2 * (1 + extra), 2, 2))
    mids = [u[q] for q in grid.mid]
    # by threefold averaging the vertex feels only the mean boundary energy
    assert abs(u[grid.vertex] - (2 / 3) * (1 + extra / 3)) < 1e-8
    assert abs(np.mean(mids) - 0.5 * (1 + extra / 3)) < 1e-8
    return np.array([u[grid.vertex] / mids[0], u[grid.vertex] / mids[1]])


uneven_coarse, uneven_fine = uneven(mesh), uneven(Honeycomb(48))
uneven_shift = np.max(np.abs(uneven_fine - uneven_coarse))
assert uneven_shift < 5e-3

# Slowest surface mode that repeats in every grain: k*a = 2 pi/sqrt(3);
# disturbances with a longer period relax more slowly
small = Honeycomb(16)
K = small.stiffness(np.ones(2 * small.size)).toarray()
eig = np.linalg.eigvalsh(K / (np.sqrt(3) / 2))
ka_mesh = np.sqrt(eig[1]) * small.a
ka = 2 * np.pi / np.sqrt(3)
assert abs(eig[0]) < 1e-10 and abs(ka_mesh / ka - 1) < 0.01

# Worked example: cobalt film, rough assumed values, SI units inside
gamma_s, gamma_gb = 2.2, 0.7
width, thickness, T = 200e-9, 20e-9, 900.0
D_s, atom_volume = 1e-12, 1.1e-29
stress, young, poisson = 0.2e9, 210e9, 0.31
a = width / 2
m = gamma_gb / (2 * gamma_s)
edge, vertex = m * a / 2, 2 * m * a / 3
mean_level = 5 * m * a / 18
pit_below_mean = vertex - mean_level
groove_below_mean = edge - mean_level
assert pit_below_mean < thickness
critical_width = 2 * thickness * 18 / (7 * m)
sphere_e, sphere_v = a * sphere_depth(1, m), a * sphere_depth(x_vertex, m)
assert abs(sphere_v / sphere_e / (4 / 3 * (1 + m * m / 12)) - 1) < m**4
facet_e = m * a * (1 - rho)**2 / 2
facet_v = m * a * (x_vertex - rho)**2 / 2
B = D_s * gamma_s * atom_volume**(4 / 3) / (k_B * T)
tau = 1 / (B * (ka / a)**4)
D_hour = D_s * tau / 3600
pressure = gamma_s * 2 * m / a
elastic = stress**2 * (1 - poisson) / young

nm = 1e9
print("TESTS ON THE PERIODIC MESH")
print(f"vertex/edge depth ratio, small slope: {ratio_mesh:.6f}")
print(f"largest profile error / (m a): {worst:.1e}")
print(f"mean depth / (m a): mesh {mean_mesh:.4f}, formula {5/18:.4f}")
print(f"ratio from mean level: mesh {below_mean_ratio:.3f}, formula {7/4:.3f}")
print(f"ratio at m = {steep}: mesh {steep_mesh:.4f}, "
      f"sphere {steep_formula:.4f}")
print(f"ratio, facet radius {rho} a: mesh {facet_mesh:.3f}, "
      f"formula {facet_formula:.3f}")
print(f"slowest mode k a: mesh {ka_mesh:.3f}, formula {ka:.3f}")
print("COBALT FILM, ROUGH INPUTS")
print(f"surface energy: {gamma_s} J/m^2")
print(f"boundary energy: {gamma_gb} J/m^2")
print(f"grain width across flats: {width*nm:.0f} nm")
print(f"inradius a: {a*nm:.0f} nm")
print(f"vertex radius R: {a*x_vertex*nm:.1f} nm")
print(f"mean film thickness: {thickness*nm:.0f} nm")
print(f"temperature: {T:.0f} K")
print("RESULTS")
print(f"groove slope m: {m:.4f}")
print(f"full slope at vertex: {m*x_vertex:.4f}")
print(f"edge-midpoint depth from centre: {edge*nm:.2f} nm")
print(f"vertex depth from centre: {vertex*nm:.2f} nm")
print(f"mean level below centre: {mean_level*nm:.2f} nm")
print(f"edge midpoint below mean level: {groove_below_mean*nm:.2f} nm")
print(f"vertex below mean level: {pit_below_mean*nm:.2f} nm")
print(f"film left under vertex: {(thickness-pit_below_mean)*nm:.2f} nm")
print(f"grain width when pits touch substrate: {critical_width*nm:.0f} nm")
print("NEGLECTED EFFECTS")
print(f"finite slope: edge {sphere_e*nm:.3f} nm, vertex {sphere_v*nm:.3f} nm")
print(f"finite slope: ratio {sphere_v/sphere_e:.4f}")
print(f"facet radius assumed: {rho*a*nm:.0f} nm")
print(f"with facet: edge {facet_e*nm:.2f} nm, vertex {facet_v*nm:.2f} nm")
print(f"extra energy of one boundary family: {100*extra:.0f} %")
print(f"vertex/strong-edge ratio: {uneven_fine[0]:.3f}")
print(f"vertex/weak-edge ratio: {uneven_fine[1]:.3f}")
print(f"largest shift of these on halving the mesh: {uneven_shift:.1e}")
print(f"surface diffusivity assumed: {D_s*1e4:.1e} cm^2/s")
print(f"atomic volume: {atom_volume*1e27:.3f} nm^3")
print(f"Mullins coefficient B: {B*1e36:.2e} nm^4/s")
print(f"slowest grain-periodic relaxation, smooth surface: {tau:.2f} s")
print(f"diffusivity giving a time of 1 h: {D_hour*1e4:.1e} cm^2/s")
print(f"capillary pressure: {pressure/1e6:.2f} MPa")
print(f"film stress assumed: {stress/1e6:.0f} MPa")
print(f"Young modulus: {young/1e9:.0f} GPa, Poisson ratio: {poisson}")
print(f"elastic energy density: {elastic/1e6:.3f} MPa")
print(f"elastic/capillary: {100*elastic/pressure:.1f} %")
print("all good")
```

Output:

```
TESTS ON THE PERIODIC MESH
vertex/edge depth ratio, small slope: 1.333333
largest profile error / (m a): 8.4e-14
mean depth / (m a): mesh 0.2781, formula 0.2778
ratio from mean level: mesh 1.751, formula 1.750
ratio at m = 0.5: mesh 1.3693, sphere 1.3697
ratio, facet radius 0.3 a: mesh 1.485, formula 1.491
slowest mode k a: mesh 3.620, formula 3.628
COBALT FILM, ROUGH INPUTS
surface energy: 2.2 J/m^2
boundary energy: 0.7 J/m^2
grain width across flats: 200 nm
inradius a: 100 nm
vertex radius R: 115.5 nm
mean film thickness: 20 nm
temperature: 900 K
RESULTS
groove slope m: 0.1591
full slope at vertex: 0.1837
edge-midpoint depth from centre: 7.95 nm
vertex depth from centre: 10.61 nm
mean level below centre: 4.42 nm
edge midpoint below mean level: 3.54 nm
vertex below mean level: 6.19 nm
film left under vertex: 13.81 nm
grain width when pits touch substrate: 647 nm
NEGLECTED EFFECTS
finite slope: edge 8.006 nm, vertex 10.697 nm
finite slope: ratio 1.3362
facet radius assumed: 30 nm
with facet: edge 3.90 nm, vertex 5.81 nm
extra energy of one boundary family: 20 %
vertex/strong-edge ratio: 1.216
vertex/weak-edge ratio: 1.401
largest shift of these on halving the mesh: 4.7e-05
surface diffusivity assumed: 1.0e-08 cm^2/s
atomic volume: 0.011 nm^3
Mullins coefficient B: 4.33e+05 nm^4/s
slowest grain-periodic relaxation, smooth surface: 1.33 s
diffusivity giving a time of 1 h: 3.7e-12 cm^2/s
capillary pressure: 7.00 MPa
film stress assumed: 200 MPa
Young modulus: 210 GPa, Poisson ratio: 0.31
elastic energy density: 0.131 MPa
elastic/capillary: 1.9 %
all good
```
